\section*{How thin can an asymmetric quantum well be and still bind?}

\section{Problem}

A semiconductor layer of thickness $L$ lies between two different barrier materials. Along the growth direction $x$ a conduction electron has the potential energy
\begin{equation}
V(x)=\begin{cases} V_1=0.3\ \text{eV}, & x<0,\\ 0, & 0<x<L,\\ V_2=0.9\ \text{eV}, & x>L.\end{cases}
\end{equation}
Both barriers are flat and unlimited in thickness. The effective mass is $m=0.067\,m_0$ everywhere, where $m_0$ is the free-electron mass.

\begin{enumerate}
\item Estimate by scaling the thickness below which the well cannot hold an electron.
\item Find the exact condition for a bound state in this model, and compare it with the estimate.
\item For $L=2.0$ nm, find the level, its binding energy and the probability of finding the electron in each layer.
\item Judge which neglected effects matter in a real structure.
\end{enumerate}

Since the mass is uniform and $V$ depends on $x$ alone, the wave function is a plane wave in the layer plane times a function $\psi(x)$. The in-plane kinetic energy merely adds to the energy $E$ of the motion along $x$. ``Bound'' means that $\psi$ is normalizable:
\begin{equation}
-\frac{\hbar^2}{2m}\psi''+V(x)\psi=E\psi,\qquad \int_{-\infty}^{\infty}|\psi|^2\,dx<\infty .
\end{equation}

\section{First estimate by scaling}

An electron squeezed into a length $L$ has a momentum of order $\hbar/L$ and a kinetic energy of order $\hbar^2/(2mL^2)$. If this exceeds the lower barrier, the electron can escape on that side. Setting the two energies equal gives
\begin{equation}
L_{\rm est}=\frac{\hbar}{\sqrt{2mV_1}}=\frac{1}{k_0},\qquad k_0=\frac{\sqrt{2mV_1}}{\hbar}.
\end{equation}
With $\hbar^2/(2m)=0.5687$ eV\,nm$^2$,
\begin{equation}
k_0=\sqrt{\frac{0.3}{0.5687}}\ \text{nm}^{-1}=0.7263\ \text{nm}^{-1},\qquad L_{\rm est}\approx1.38\ \text{nm}.
\end{equation}

The higher barrier has not entered. Dimensional analysis shows what is missing: from $\hbar$, $m$, $V_1$ and $V_2$ the critical thickness must have the form
\begin{equation}
L_c=\frac{1}{k_0}\,f\!\left(\frac{V_2}{V_1}\right),
\end{equation}
and scaling cannot supply the function $f$. The estimate sets $f=1$.

\section{Exact solution}

\subsection{The allowed energy range}

Multiply the Schr\"odinger equation by $\psi^*$ and integrate, using one integration by parts. For a normalized bound state
\begin{equation}
E=\frac{\hbar^2}{2m}\int|\psi'|^2dx+\int V|\psi|^2dx>0,
\end{equation}
because neither term is negative and $\psi'$ cannot vanish everywhere.

If $E>V_1$, the solution for $x<0$ is a sinusoidal wave of constant amplitude. If $E=V_1$, it is a straight line $A+Bx$. Neither is normalizable unless it vanishes, and then $\psi$ and $\psi'$ are zero at $x=0$ and $\psi$ is zero everywhere. Hence $0<E<V_1$, so the lower barrier sets the upper limit on the energy.

\subsection{Matching}

In this range define
\begin{equation}
k=\frac{\sqrt{2mE}}{\hbar},\qquad \kappa_i=\frac{\sqrt{2m(V_i-E)}}{\hbar}\quad(i=1,2).
\end{equation}
The solutions that decay outwards are
\begin{equation}
\psi=\begin{cases}A\,e^{\kappa_1x},&x<0,\\ \cos(kx-\varphi),&0<x<L,\\ B\,e^{-\kappa_2(x-L)},&x>L.\end{cases}
\end{equation}
The overall amplitude has been chosen so that the cosine has factor one. With uniform mass, $\psi$ and $\psi'$ are continuous, and so is $\psi'/\psi$.

In the well $\psi'=-k\sin(kx-\varphi)$. At $x=0$ this equals $+k\sin\varphi$, so
\begin{equation}
\kappa_1=k\tan\varphi,\qquad \varphi=\arctan\frac{\kappa_1}{k},\qquad 0<\varphi<\frac{\pi}{2}.
\end{equation}
Adding $\pi$ to $\varphi$ would only reverse the sign of $\psi$. At $x=L$,
\begin{equation}
-k\tan(kL-\varphi)=-\kappa_2,\qquad\text{so}\qquad kL-\varphi=\arctan\frac{\kappa_2}{k}+n\pi .
\end{equation}
The left side exceeds $-\pi/2$, because $kL>0$ and $\varphi<\pi/2$. A negative integer $n$ would make the right side smaller than $-\pi/2$, so $n=0,1,2,\dots$ and
\begin{equation}
kL=\arctan\frac{\kappa_1}{k}+\arctan\frac{\kappa_2}{k}+n\pi .
\label{eq:phase}
\end{equation}
Conversely, each solution of this equation with $0<E<V_1$ gives a normalizable state.

\subsection{Solving for thickness}

Equation \eqref{eq:phase} cannot be solved for $E$ in closed form, but it gives $L$ at once:
\begin{equation}
L_n(E)=\frac{1}{k}\left[\arctan\frac{\kappa_1}{k}+\arctan\frac{\kappa_2}{k}+n\pi\right].
\label{eq:LE}
\end{equation}
Since $\kappa_i/k=\sqrt{(V_i-E)/E}$ falls as $E$ rises, the bracket falls. It is positive, and the factor $1/k$ falls too. Thus $L_n(E)$ decreases strictly. As $E\to0$ the bracket tends to $(n+1)\pi$ while $k\to0$, so $L_n\to\infty$. As $E\to V_1$, $\kappa_1\to0$ and $k\to k_0$.

A continuous, strictly decreasing function takes each value between its limits once. Level $n$ therefore exists if and only if $L$ exceeds the limit at $E\to V_1$. For the lowest level this limit is
\begin{equation}
L_c=\frac{1}{k_0}\arctan\sqrt{\frac{V_2-V_1}{V_1}}
=\frac{\hbar}{\sqrt{2mV_1}}\arccos\sqrt{\frac{V_1}{V_2}} .
\label{eq:Lc}
\end{equation}
The second form follows because $\tan^2\theta=V_2/V_1-1$ implies $\cos^2\theta=1/(1+\tan^2\theta)=V_1/V_2$.

For the given barriers $\arctan\sqrt2=0.9553$, and
\begin{equation}
L_c=\frac{0.9553}{0.7263\ \text{nm}^{-1}}=1.315\ \text{nm}.
\end{equation}
The well binds an electron only if it is thicker than about 1.3 nm. At $L=L_c$ itself the solution is constant throughout the low barrier and is not normalizable. The second level requires a further $\pi/k_0$, which puts its threshold at 5.64 nm.

This flat threshold state permits a direct numerical test. The Hamiltonian was put on a grid with 400 cells in the well, 10 nm of low barrier ending with zero slope, and 12 nm of high barrier ending at a hard wall. Its lowest eigenvalue crosses 0.3 eV at $L=1.3153$ nm, in agreement with \eqref{eq:Lc}.

\subsection{Why a minimum thickness exists}

On the high side $\psi$ must fall away from the well, so it reaches $x=L$ with a negative slope. On the low side it must fall in the other direction, so its slope at $x=0$ must be positive. The well has to bend the wave function from one slope to the other. At threshold the slope on the low side is zero, and the high side still demands the phase $\arctan\sqrt{(V_2-V_1)/V_1}$. A thinner well cannot supply it at any energy below $V_1$.

Two limits at fixed $V_1$ show the range of this demand.

\textit{Equal barriers.} For $V_2\to V_1$ the phase vanishes and $L_c\to0$: a symmetric well binds at any thickness. For a thin one, \eqref{eq:phase} with $\kappa_1=\kappa_2=\kappa$ and $n=0$ reads $k\tan(kL/2)=\kappa$. With $k\approx k_0$ and a small argument, $\kappa\approx k_0^2L/2$, and
\begin{equation}
V_1-E=\frac{\hbar^2\kappa^2}{2m}\approx V_1\left(\frac{k_0L}{2}\right)^2 .
\end{equation}
For $L=0.3$ nm this gives 3.56 meV; diagonalization gives 3.51 meV.

\textit{A hard wall.} For $V_2\to\infty$ the phase tends to $\pi/2$, so
\begin{equation}
L_c\to\frac{\pi}{2k_0}=2.16\ \text{nm}.
\end{equation}
The wave function must then rise from zero at the wall to zero slope at the other interface, which takes a quarter of a wavelength.

\section{Comparison of estimate and exact result}

The exact function left open by scaling is $f=\arccos\sqrt{V_1/V_2}$. Here $f(3)=0.9553$, so the estimate of 1.38 nm is about 5\,\% above the exact 1.315 nm. This closeness belongs to the chosen barrier ratio. With $V_1$ fixed, the estimate remains 1.38 nm while the exact value runs from zero for equal barriers to 2.16 nm for a hard wall. Scaling gives the correct dependence $L_c\propto1/\sqrt{mV_1}$ at fixed $V_2/V_1$, but it misses the role of asymmetry, without which there is no minimum thickness.

\section{Binding just above threshold}

Crossing the threshold does not at once give useful confinement. Let
\begin{equation}
\delta=k_0(L-L_c),\qquad y=\frac{\kappa_1}{k_0},\qquad \theta_0=k_0L_c .
\end{equation}
From the definitions, $k^2+\kappa_1^2=k_0^2$, so $k=k_0\sqrt{1-y^2}\approx k_0(1-y^2/2)$. To second order in small $y$, the first arctangent in \eqref{eq:phase} is $y$.

For the second, write $\theta=\arctan(\kappa_2/k)$. Since $k^2+\kappa_2^2=2mV_2/\hbar^2\equiv K^2$, we have $\cos\theta=k/K$ and $\sin\theta=\kappa_2/K$. Differentiation gives $-\sin\theta\,d\theta=dk/K$, or $d\theta=-dk/\kappa_2$. The change $dk=-k_0y^2/2$ thus raises $\theta$ by $k_0y^2/(2\kappa_2)$. At threshold $\kappa_2/k_0=\sqrt{(V_2-V_1)/V_1}=\sqrt2$. With $k_0L=\theta_0+\delta$, equation \eqref{eq:phase} becomes
\begin{equation}
(\theta_0+\delta)\left(1-\frac{y^2}{2}\right)=y+\theta_0+\frac{y^2}{2\sqrt2}.
\end{equation}
Dropping the third-order term $\delta y^2/2$ and collecting the rest,
\begin{equation}
\delta=y+c\,y^2,\qquad c=\frac{\theta_0}{2}+\frac{1}{2\sqrt2}=0.831 .
\end{equation}
Inversion gives $y=\delta-c\,\delta^2$ to this order. Since $V_1-E=\hbar^2\kappa_1^2/(2m)=V_1y^2$,
\begin{equation}
V_1-E\approx V_1k_0^2(L-L_c)^2\left[1-1.66\,k_0(L-L_c)\right].
\label{eq:shallow}
\end{equation}
The binding energy starts quadratically. At $L-L_c=0.050$ and 0.025 nm the bracket is 0.940 and 0.970. The corresponding ratios of the binding energy from the full equation \eqref{eq:phase} to the quadratic law are 0.9423 and 0.9705. Diagonalization with 100 cells in the well gives 0.943 and 0.973; the excess is grid error, and 400 cells give 0.9424 and 0.9706.

Take a monolayer of 0.283 nm. Four monolayers, 1.132 nm, do not bind in this model. Five, 1.415 nm, have $\delta=0.072$, and \eqref{eq:shallow} gives about 1.4 meV, as does the full equation. The decay length in the low barrier is then 20 nm, about fourteen times the well thickness.

\section{The 2.0 nm well}

Here $\delta=0.50$ is no longer small: the quadratic term alone would give 74 meV. The full equation \eqref{eq:phase} gives $E=0.2628$ eV, hence
\begin{equation}
V_1-E=37.2\ \text{meV},
\end{equation}
half that value. The wave numbers are $k=0.6798$, $\kappa_1=0.2557$ and $\kappa_2=1.0585$ nm$^{-1}$. Inserting them into \eqref{eq:LE},
\begin{equation}
L=\frac{0.3598+0.9999}{0.6798}\ \text{nm}=2.00\ \text{nm},
\end{equation}
as required.

For the probabilities, integrate $\psi^2$ in each region. Continuity gives $A=\cos\varphi$ and $B=\cos\theta$, with $\theta=kL-\varphi$. The barriers contribute $\cos^2\varphi/(2\kappa_1)$ and $\cos^2\theta/(2\kappa_2)$, and the well contributes
\begin{equation}
\int_0^L\cos^2(kx-\varphi)\,dx=\frac L2+\frac{\sin2\theta+\sin2\varphi}{4k}.
\end{equation}
Use $\sin2\varphi=2\tan\varphi\cos^2\varphi=2(\kappa_1/k)\cos^2\varphi$. The two terms containing $\varphi$ then add to
\begin{equation}
\frac{\cos^2\varphi}{2\kappa_1}+\frac{\kappa_1\cos^2\varphi}{2k^2}
=\frac{\cos^2\varphi}{2\kappa_1}\left(1+\tan^2\varphi\right)=\frac{1}{2\kappa_1}.
\end{equation}
The same steps with $\theta$ and $\kappa_2$ give $1/(2\kappa_2)$. The total is $\tfrac12(L+1/\kappa_1+1/\kappa_2)$. Also $\cos^2\varphi=k^2/(k^2+\kappa_1^2)=E/V_1$, and likewise $\cos^2\theta=E/V_2$. Therefore
\begin{equation}
P_1=\frac{(E/V_1)/\kappa_1}{L+1/\kappa_1+1/\kappa_2},\qquad
P_2=\frac{(E/V_2)/\kappa_2}{L+1/\kappa_1+1/\kappa_2}.
\end{equation}
With $1/\kappa_1=3.91$ nm and $1/\kappa_2=0.94$ nm, the denominator is 6.85 nm and
\begin{equation}
P_1=\frac{0.876\times3.91}{6.85}=0.50,\qquad P_2=\frac{0.292\times0.94}{6.85}=0.04 .
\end{equation}
The well holds the remaining 46\,\%. Although bound, the electron is found in the low barrier slightly more often than in the well, as long as the mass is uniform.

\section{What a real structure changes}

The parameters resemble GaAs between AlGaAs with roughly one third aluminium and AlAs; all material values here are rough. Giving each layer its own mass moves the threshold. With different masses, $\psi$ and $\psi'/m$ are continuous. For zero in-plane momentum the threshold condition at $x=L$ becomes $k_0\tan(k_0L_c)/m=\kappa_2/m_2$ with $\kappa_2=\sqrt{2m_2(V_2-V_1)}/\hbar$, so
\begin{equation}
\tan(k_0L_c)=\sqrt{\frac{m\,(V_2-V_1)}{m_2V_1}} .
\end{equation}
For $m_2=0.15\,m_0$ this gives $L_c=1.04$ nm, a fall of 21\,\%. Four monolayers would then bind, but only by about 1.6 meV (for a low-barrier mass of $0.096\,m_0$), and this depends on the rough offsets: $V_2=1.05$ eV gives $L_c=1.12$ nm, and $V_1=0.27$ eV with $V_2=1.05$ eV gives 1.23 nm, more than four monolayers. At zero in-plane momentum the low-barrier mass drops out, because the threshold state has no slope there. At finite in-plane momentum it does not, since unequal masses change the effective offsets: for an in-plane energy of 26 meV in the well, $L_c$ is 1.06 nm with a low-barrier mass of $0.096\,m_0$ and 1.03 nm with $0.067\,m_0$, and in the first case the four-monolayer level is unbound above an in-plane energy of about 0.11 eV. The binding energy, in contrast, depends on both barrier masses: with $0.096\,m_0$ in the low barrier and $0.15\,m_0$ in the high one, the 2.0 nm well binds by 69 meV instead of 37 meV, and the well then holds 60\,\% of the probability against 35\,\% in the low barrier. If the well mass also grows with energy as $m(1+\alpha E)$, with $\alpha=0.6$ eV$^{-1}$, it is $0.079\,m_0$ at $V_1$ and $L_c$ falls to 1.01 nm. The high barrier works the other way. The threshold state lies 0.6 eV below the edge of the high barrier, where the mass is smaller than at that edge. Taking $m_2[1-\alpha_2(V_2-E)]$ with a rough $\alpha_2$ of 0.24 to 0.33 eV$^{-1}$, together with the energy-dependent well mass, gives $L_c=1.06$ to 1.08 nm, above the parabolic 1.04 nm (with the constant well mass $0.067\,m_0$ it gives 1.10 to 1.12 nm); with $V_2=1.05$ eV the same masses give 1.14 to 1.17 nm, more than four monolayers. The effective-mass description is itself rough for so few monolayers. Levels of 1 to 2 meV also respond to effects left out so far. AlAs has the lowest dielectric constant of the three layers and repels the electron. A classical image potential, cut off within a monolayer of the interfaces, lowers both the 1.4 meV five-monolayer level of the uniform-mass model and the 1.6 meV four-monolayer level to roughly 0.5 to 0.8 meV, and it lowers the binding in the 2.0 nm well by 2 to 3 meV. Interfaces smeared by a Gaussian of standard deviation 0.14 nm lower the two shallow levels to about 0.9 and 0.8 meV, and 0.28 nm nearly removes them.

A second conduction-band valley raises a more basic objection. The X valley of AlAs lies roughly 0.2 eV above the GaAs band edge, below the level at 0.263 eV. Where the interface couples the valleys, an electron can leak into thick AlAs, and the state is a resonance with a finite lifetime. In the uniform-mass model the level drops below 0.2 eV only for $L>2.86$ nm; with the barrier masses above this becomes 2.41 nm. Both values follow the rough X-valley energy closely: for 0.16 eV they are 3.6 and 3.1 nm. These thicknesses hold at zero in-plane momentum. The X valley is heavier in the plane (roughly $0.22\,m_0$), so an electron with an in-plane energy of 26 meV can still leak to a valley at 0.2 eV up to $L=3.15$ nm with uniform mass and 2.65 nm with the barrier masses. The leakage rate is not calculated here.

Temperature and fields matter as well. At 300 K the thermal energy is 25.9 meV, which the binding energy exceeds only above $L=1.85$ nm in the uniform-mass model (1.50 nm with the barrier masses above). Passing this mark does not by itself keep the electron in the well: the thermal occupation of the level also falls as the low-barrier layer, with its continuum of states, is made thicker. A field $F=0.05$ MV/cm that lowers the low barrier away from the well makes the tunnelling path for the 2.0 nm well
\begin{equation}
d=\frac{V_1-E}{eF}=\frac{37.2\ \text{meV}}{5\ \text{meV/nm}}=7.4\ \text{nm}.
\end{equation}
Along it the decay constant is $\kappa_1\sqrt{1-s/d}$ at distance $s$, and the semiclassical exponent is
\begin{equation}
2\int_0^d\kappa_1\sqrt{1-\frac sd}\;ds=\frac43\kappa_1d=2.5 .
\end{equation}
In the uniform-mass model the factor $e^{-2.5}\approx0.08$ per attempt is a weak obstacle. This estimate leaves out the shift of the level by the field. With the field across all three layers, the resonance lies about 41 meV below the barrier top at the interface, which raises the exponent to 3.0 and lowers the factor to 0.05; its width is about 3 meV, a lifetime of about 0.2 ps. With the barrier masses above, the resonance lies 68 meV below the barrier top, the exponent is 7.5, the factor $6\times10^{-4}$ and the lifetime about 13 ps. Without a field, a low barrier 20 nm thick gives $e^{-2\kappa_1(20\,\text{nm})}\approx4\times10^{-5}$, and if well material lies beyond that barrier the level has a lifetime of about 0.2 ns. With the barrier masses above, the factor is $6\times10^{-8}$ and the lifetime about 75 ns. These lifetimes count only tunnelling through the low barrier, and they follow the rough offsets exponentially: with the barrier masses, $V_2=1.05$ eV shortens 13 ps and 75 ns to about 5 ps and 36 ns, and $V_1=0.27$ eV with $V_2=1.05$ eV, where the binding is 44 meV, shortens them to about 0.6 ps and 4 ns.

The value of 1.3 nm is thus the threshold of the one-valley, uniform-mass model. It is not a growth specification for a GaAs layer.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Low barrier V1 = 0.3 eV, high barrier V2 = 0.9 eV
Uniform effective mass = 0.067 m0
hbar^2/(2m) = 0.5687 eV nm^2
Threshold wave number k0 = 0.7263 1/nm
Threshold phase k0*Lc = 0.9553 rad
Critical thickness Lc, formula = 1.3153 nm
Critical thickness Lc, diagonalization = 1.3153 nm
Second-level threshold, formula = 5.641 nm
Second-level threshold, diagonalization = 5.640 nm
Hard-wall threshold, formula = 2.1626 nm
Hard-wall threshold, diagonalization = 2.1626 nm
Equal 0.3 eV barriers, 0.3 nm well: binding = 3.51 meV
Numerical binding / quadratic law at L-Lc = 0.050 nm: 0.9434
Numerical binding / quadratic law at L-Lc = 0.025 nm: 0.9727
Same ratio extrapolated to L = Lc: 1.0020
Monolayer thickness (rough input) = 0.283 nm
Four monolayers = 1.132 nm: no bound state
Five monolayers = 1.415 nm: binding = 1.40 meV
Five monolayers: decay length in low barrier = 20.1 nm
Example well thickness L = 2.0 nm
Level E, matching condition = 0.2628 eV
Level E, diagonalization = 0.2628 eV
Binding energy V1-E = 37.2 meV
k = 0.6798, kappa1 = 0.2557, kappa2 = 1.0585 1/nm
Decay length 1/kappa1 = 3.91 nm, 1/kappa2 = 0.94 nm
Probability in low barrier = 50.0 %
Probability in well = 46.0 %
Probability in high barrier = 4.0 %
Rough barrier masses: low 0.096 m0, high 0.15 m0
Lc with these barrier masses = 1.043 nm
Binding at L = 2.0 nm with these masses = 68.6 meV
Rough nonparabolicity = 0.6 1/eV, well mass at V1 = 0.0791 m0
Lc with barrier masses and nonparabolicity = 1.012 nm
Thermal energy at 300 K = 25.9 meV
Thickness where binding equals kT at 300 K = 1.85 nm
Field for tunnelling estimate = 0.05 MV/cm
Tunnelling path at L = 2.0 nm = 7.4 nm
Field tunnelling exponent = 2.54, factor = 0.079
Leak factor through 20 nm low barrier, no field = 3.6e-05
AlAs X valley above GaAs band edge (rough input) = 0.2 eV
Thickness where the level falls to the X valley = 2.86 nm
\end{verbatim}
